# Working notes: how many masks does a dense hole array need?

I split an array of contact holes into $N$ masks. Each hole goes to exactly one mask, and any two holes on the same mask must have centres at least $d$ apart. The nearest centre distance in the full array is $p$. Overlay error and hole size do not enter; the question is purely about centres in a plane. "Whole array" means the lattice without edges, and I treat finite pieces of it separately.

The plan is to count holes in a large disc, count how many of them one mask can carry, and divide.

## Problem 1. Holes in a disc

*Let each hole own the region of the plane closer to it than to any other hole. This cell has area $A$, and its farthest point lies at distance $\rho$ from the hole. Show that a disc of radius $r>\rho$ contains at least $\pi(r-\rho)^2/A$ holes. Find $A$ and $\rho$ for triangular and square arrays.*

**Solution.** I take any point of the concentric disc of radius $r-\rho$. It lies in the cell of some hole at distance at most $\rho$, so that hole is inside the disc of radius $r$. The cells of the holes in the large disc therefore cover the smaller disc. With $n_{\rm arr}(r)$ the number of these holes,

$$n_{\rm arr}(r)\,A\ \ge\ \pi(r-\rho)^2 .$$

For the triangular array the cell is a regular hexagon of inradius $p/2$, so

$$A=\frac{\sqrt3}{2}p^2,\qquad \rho=\frac{p}{\sqrt3}.$$

For the square array the cell is a square of side $p$, so $A=p^2$ and $\rho=p/\sqrt2$.

As a check I count a triangular array in a disc centred on a hole, with $r/p=$ 20. The count is 1459 holes, and the lower bound is 1368.

## Problem 2. The smallest triangle on one mask

*Take a set of points with mutual distances at least $d$, to which no further point can be added without breaking that rule. Show that every triangle of its Delaunay triangulation has area at least $\sqrt3\,d^2/4$.*

**Solution.** First, any mask can be extended to such a full set. I go through discs of growing radius and add points to each until no more fit. Each disc accepts finitely many points, because the spacing rule bounds their number. The added points are a device of the proof and need not be array sites.

In a Delaunay triangulation no point of the set lies inside the circumcircle of a triangle. (Where more than three points share an empty circle, I cut their polygon into triangles by diagonals.) Let $R$ be the circumradius of one triangle. Its centre is at distance $R$ from the nearest points of the set. If $R\ge d$, a new point could be placed at that centre, which contradicts fullness. Hence $R<d$.

Let $\alpha$ be the smallest angle and $\gamma$ the largest. The side opposite $\alpha$ has length $2R\sin\alpha$ and is at least $d$, so

$$\sin\alpha\ \ge\ \frac{d}{2R}\ >\ \frac12 .$$

Since $\alpha\le\pi/3$, this gives $\alpha>\pi/6$. The other two angles are each at least $\alpha$, so $\gamma<\pi-2\pi/6=2\pi/3$. Being the largest angle, $\gamma$ is also at least $\pi/3$. On this interval $\sin\gamma\ge\sqrt3/2$.

The two sides that enclose $\gamma$ are each at least $d$, and therefore

$$\text{area}\ \ge\ \frac12\,d\cdot d\cdot\frac{\sqrt3}{2}=\frac{\sqrt3}{4}\,d^2 .$$

The equilateral triangle of side $d$ attains this value.

## Problem 3. Capacity of one mask

*Show that one mask has at most*

$$n_{\rm mask}(r)\ \le\ \frac{2\pi}{\sqrt3}\,\frac{(r+2d)^2}{d^2}$$

*holes in a disc of radius $r$.*

**Solution.** I extend the mask to a full set as in Problem 2. This can only raise the count, so it suffices to bound the number $n$ of points of the full set in the disc.

Around each point the triangle angles add up to $2\pi$. The $n$ points together collect an angle $2\pi n$. Let $T$ be the number of triangles with at least one vertex among these points. Each triangle supplies at most $\pi$, so

$$2\pi n\le \pi T,\qquad\text{or}\qquad n\le \frac T2 .$$

A side is at most $2R<2d$ long. All $T$ triangles therefore lie in the disc of radius $r+2d$. They do not overlap, and each has area at least $\sqrt3\,d^2/4$, so

$$T\ \le\ \frac{\pi(r+2d)^2}{\sqrt3\,d^2/4}.$$

Half of this is the stated capacity.

## Problem 4. The lower bound on the number of masks

*Combine the counts. What follows for the whole triangular array, and what for a large finite one?*

**Solution.** The $N$ masks together must carry all holes in the disc, so $n_{\rm arr}(r)\le N$ times the capacity of one mask. With Problems 1 and 3,

$$N\ \ge\ q\left(\frac{r-\rho}{r+2d}\right)^2,\qquad q=\frac{\sqrt3}{2}\,\frac{d^2}{A}.$$

This holds for any finite array that fills a disc of radius $r>\rho$. For the whole array I may let $r\to\infty$. The bracket tends to 1, and $N\ge q$. Inserting $A=\sqrt3\,p^2/2$ gives the triangular bound

$$\boxed{N\ \ge\ \left(\frac dp\right)^2}$$

For a finite array the bracket is below 1, so "large" needs a meaning. Let $\lceil q\rceil$ be the smallest integer not below $q$. Since $\lceil q\rceil-1<q$, the right-hand side exceeds $\lceil q\rceil-1$ once $r$ is large enough. As $N$ is an integer, such an array already needs $\lceil q\rceil$ masks.

No regular arrangement of the masks was assumed. An irregular assignment cannot beat the bound either.

## Problem 5. When is the bound reached?

*Show that the whole triangular array reaches $N=(d/p)^2$ if and only if $(d/p)^2=a^2+ab+b^2$ for integers $a,b$. What is the smallest $N$ for other values of $d/p$?*

**Solution.** I use lattice vectors $\mathbf a_1,\mathbf a_2$ of length $p$ at an angle $\pi/3$, so $\mathbf a_1\cdot\mathbf a_2=p^2/2$. The squared length of $a\mathbf a_1+b\mathbf a_2$ is $p^2L$ with

$$L=a^2+ab+b^2 .$$

*Construction.* Rotation by $\pi/3$ sends $\mathbf a_1\to\mathbf a_2$ and $\mathbf a_2\to\mathbf a_2-\mathbf a_1$. I choose integers $a,b$, not both zero, and form

$$\mathbf b_1=a\,\mathbf a_1+b\,\mathbf a_2,\qquad \mathbf b_2=-b\,\mathbf a_1+(a+b)\,\mathbf a_2 ,$$

where $\mathbf b_2$ is $\mathbf b_1$ rotated by $\pi/3$. These two vectors span a triangular sublattice of nearest distance $p\sqrt L$. Its cell is larger than that of the array by the factor

$$\det\begin{pmatrix}a&b\\-b&a+b\end{pmatrix}=a(a+b)+b^2=L .$$

The array thus splits into $L$ shifted copies of the sublattice. With one copy per mask, $L$ masks suffice whenever $d\le p\sqrt L$. If $d=p\sqrt L$, the number of masks equals the lower bound.

*Converse and general case.* Every distance between two holes is $p$ times the root of a number of the form $a^2+ab+b^2$. Let $L^*$ be the smallest positive number of this form with $L^*\ge(d/p)^2$. Holes on one mask are then at least $p\sqrt{L^*}$ apart, although the rule demands just $d$. Problem 4 with this larger distance gives $N\ge L^*$, and the construction supplies $L^*$ masks. Hence

$$N_{\min}=L^* .$$

This equals $(d/p)^2$ precisely when $(d/p)^2$ is itself of the form $a^2+ab+b^2$.

*The first values.* The symmetries of the triangular lattice bring any lattice vector to $0\le b\le a$. For $a=1$ the form gives 1 and 3; for $a=2$ it gives 4, 7 and 12; for $a\ge3$ it is at least 9. The possible mask numbers up to 9 are therefore 1, 3, 4, 7 and 9.

## Problem 6. The square array

*Find the corresponding bound for a square array. Can it be reached?*

**Solution.** Problems 2 and 3 never used the shape of the array. I insert $A=p^2$ into the bound of Problem 4 and get, for the whole array,

$$N\ \ge\ \frac{\sqrt3}{2}\left(\frac dp\right)^2 .$$

Equality is impossible. Squared distances in the square array are $p^2k$ with $k$ a sum of two integer squares. Let $k^*$ be the smallest positive such number with $k^*\ge(d/p)^2$. As in Problem 5, the mask obeys the larger distance $p\sqrt{k^*}$, so $N\ge\sqrt3\,k^*/2$. The right-hand side is irrational and $N$ is an integer, so the inequality is strict.

For $d/p=\sqrt7$ the direct bound is 6.06. The number 7 is not a sum of two squares, but $8=4+4$ is, so $k^*=8$ and the sharper bound is 6.93. Either way a square array at this ratio needs at least 7 masks. This argument does not settle whether 7 suffice.

## Problem 7. The triangular array with $d/p=\sqrt7$

*A triangular contact-hole array has nearest distance $p=$ 32 nm, and the same-mask distance is $d=\sqrt7\,p$. Find the smallest number of masks, give an explicit assignment, and find how small an array already needs that many. What happens if $d$ is changed slightly?*

**Solution.** The required distance is $d=$ 84.7 nm.

**Lower bound.** Problem 4 gives $N\ge7$. Since $7=2^2+2\cdot1+1^2$, Problem 5 says that 7 masks suffice, with $a=2$ and $b=1$.

**Assignment.** I label the hole at $m\mathbf a_1+n\mathbf a_2$ by its integers $(m,n)$ and send it to mask

$$c=(m+5n)\bmod 7 .$$

To check the spacing, let $(m,n)$ now be the difference between two distinct holes on one mask. Then $m+5n$ is a multiple of 7, so $m=2n+7k$ for some integer $k$, and

$$m^2+mn+n^2=7\,(n^2+5nk+7k^2).$$

The squared distance in units of $p^2$ is a positive multiple of 7. It is therefore at least 7, as required.

Each mask carries a triangular array of nearest distance $\sqrt7\,p$, turned by $\arctan(\sqrt3/5)=$ 19.1 degrees from the original rows. Its hole density is 1.61 × 10¹⁰ cm$^{-2}$, one seventh of the full density.

**How small an array needs 7 masks?** The area bound of Problem 4 excludes 6 masks when

$$7\left(\frac{r-p/\sqrt3}{r+2\sqrt7\,p}\right)^2>6,\qquad\text{that is,}\qquad \frac rp>\frac{1/\sqrt3+2\sqrt6}{1-\sqrt{6/7}} .$$

The threshold is $r/p=$ 73.8. A direct look does much better. I take one hole and its six nearest neighbours. Their mutual distances are $p$, $\sqrt3\,p$ and $2p$, all below $\sqrt7\,p$. No two of these seven holes can share a mask, so seven holes already force seven masks. The assignment above gives them these masks:

| Hole $(m,n)$ | Mask $c$ |
|---|---|
| $(0,0)$ | 0 |
| $(1,0)$ | 1 |
| $(0,-1)$ | 2 |
| $(1,-1)$ | 3 |
| $(-1,1)$ | 4 |
| $(0,1)$ | 5 |
| $(-1,0)$ | 6 |

Every mask appears once. Any finite array that contains such a group of seven therefore needs exactly 7 masks, whatever the shape of its edge.

**Changing $d$.** I keep $p$ and use $N_{\min}=L^*$ for the whole array.

| $d$ (nm) | $(d/p)^2$ | $N_{\min}$ |
|---|---|---|
| 84 | 6.89 | 7 |
| 84.7 | 7 | 7 |
| 86 | 7.22 | 9 |

The last row skips 8, because 8 is not of the form $a^2+ab+b^2$. At $d/p=\sqrt7$ the 7-mask split has no spare distance: any increase of $d$ at fixed $p$ raises the requirement to at least 9 masks. At the ratio $\sqrt7$ itself, the packing bound is met with equality, $N=(d/p)^2=7$.